# Time for randomly nucleated circular islands to cover a surface: a numerical check

```python
# Result under test: randomly placed nuclei of density N, all starting at t = 0
# and growing as discs at constant radial speed v until they touch, cover
#     theta(t) = 1 - exp(-pi N v^2 t^2),
# so 99 percent coverage takes t99 = sqrt(ln(100)/(pi N))/v.
# Lengths are in micrometres (um), times in seconds.
# Simulations use periodic 1 cm^2 sheets unless an open edge is stated.
import numpy as np
from scipy.constants import k as k_joule, e as charge
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.spatial import cKDTree
from scipy.special import erfi

rng = np.random.default_rng(12345)
density_cm2 = 1.0e4
side = 1.0e4                      # 1 cm in um
N = density_cm2 / side**2         # nuclei per um^2
v = 1.0                           # um/s
target = 0.99
n_nuclei = int(round(N * side**2))
log_term = np.log(1 / (1 - target))


def coverage(t):
    return 1 - np.exp(-np.pi * N * (v * t)**2)


def time_for(theta):
    return np.sqrt(np.log(1 / (1 - theta)) / (np.pi * N)) / v


t99 = time_for(target)
r99 = v * t99
t_fixed_count = np.sqrt(side**2 * (1 - (1 - target)**(1 / n_nuclei))
                        / np.pi) / v
assert abs(t99 - 120) < 0.02 * 120
assert abs(t_fixed_count / t99 - 1) < 1e-3


def jittered_probes(m):
    """One random probe point in each cell of an m by m grid."""
    ix, iy = np.meshgrid(np.arange(m), np.arange(m), indexing="ij")
    cells = np.column_stack([ix.ravel(), iy.ravel()])
    return (cells + rng.random(cells.shape)) * side / m


def wrap(d):
    """Shortest displacement on the periodic sheet."""
    return d - side * np.round(d / side)


# Neglected effects, derived formulas
tau = 20.0                        # spread of start times, s
t_delay = tau / 2 + np.sqrt(t99**2 - tau**2 / 12)
t_hex_edge = np.sqrt(log_term / (2 * np.sqrt(3) * N)) / v
t_hex_corner = np.sqrt(log_term / (1.5 * np.sqrt(3) * N)) / v


def edge_extra(t):
    """Extra bare fraction of a square sheet with no nuclei outside it."""
    r = v * t

    def excess(x):
        cut = r**2 * np.arccos(x / r) - x * np.sqrt(r**2 - x**2)
        return np.exp(-N * (np.pi * r**2 - cut)) - np.exp(-N * np.pi * r**2)
    return 4 * quad(excess, 0, r)[0] / side


t_edge = brentq(lambda t: 1 - coverage(t) + edge_extra(t) - (1 - target),
                t99, 2 * t99)

# Simulated sheets
times = np.array([30.0, 60.0, 90.0, 120.0])
n_sheets, n_detailed = 30, 12
simulated, sheet_t99, edge_sim, delay_sim, hex_sim = [], [], [], [], []
angles = np.radians([0, 60, 120])
normals = np.array([np.cos(angles), np.sin(angles)])
for sheet in range(n_sheets):
    nuclei = rng.random((n_nuclei, 2)) * side
    probes = jittered_probes(200)
    tree = cKDTree(nuclei, boxsize=side)
    arrival = tree.query(probes)[0] / v
    simulated.append([(arrival <= t).mean() for t in times])
    sheet_t99.append(np.quantile(arrival, target))
    arrival_open = cKDTree(nuclei).query(probes)[0] / v
    edge_sim.append((arrival_open > t99).mean() - (arrival > t99).mean())
    if sheet < n_detailed:
        dist, idx = tree.query(probes, k=12)
        start = rng.random(n_nuclei) * tau
        first = (start[idx] + dist / v).min(axis=1)
        delay_sim.append((first <= t_delay).mean())
        shift = wrap(probes[:, None, :] - nuclei[idx])
        gauge = np.abs(shift @ normals).max(axis=2).min(axis=1)
        hex_sim.append((gauge <= v * t_hex_edge).mean())


def mean_and_error(samples):
    a = np.asarray(samples)
    return a.mean(axis=0), a.std(axis=0, ddof=1) / np.sqrt(len(a))


def agrees(samples, expected):
    """Agreement within five standard errors of the simulated mean."""
    mean, err = mean_and_error(samples)
    return bool(np.all(np.abs(mean - expected) < 5 * err))


assert agrees(simulated, coverage(times))
assert agrees(sheet_t99, t99)
assert agrees(edge_sim, edge_extra(t99))
assert agrees(delay_sim, target)
assert agrees(hex_sim, target)

# Islands that stop on contact: rays from each nucleus end where a
# neighbour arrives at the same moment; sum of island areas = union of discs.
nuclei = rng.random((n_nuclei, 2)) * side
tree = cKDTree(nuclei, boxsize=side)
neighbours = tree.query(nuclei, k=60)[1][:, 1:]
gap = wrap(nuclei[neighbours] - nuclei[:, None, :])
gap2 = (gap**2).sum(axis=2)
check_times = np.array([60.0, t99])
island_area = np.zeros(2)
n_rays = 90
for phi in 2 * np.pi * (np.arange(n_rays) + 0.37) / n_rays:
    along = gap[:, :, 0] * np.cos(phi) + gap[:, :, 1] * np.sin(phi)
    stop = (gap2 / (2 * np.maximum(along, 1e-9))).min(axis=1)
    for i, t in enumerate(check_times):
        island_area[i] += np.pi * (np.minimum(stop, v * t)**2).sum() / n_rays
stopped = island_area / side**2
dense = tree.query(jittered_probes(400))[0]
union = np.array([(dense <= v * t).mean() for t in check_times])
sampling = np.sqrt(union * (1 - union) / len(dense))
assert np.all(np.abs(stopped - union) < 5 * sampling)

# Shortcuts that miss the random gaps
t_no_overlap = np.sqrt(target / (np.pi * N)) / v
pitch = 1 / np.sqrt(N)
x = (np.arange(1000) + 0.5) / 1000 * pitch / 2
t_square = np.quantile(np.hypot(x[:, None], x[None, :]), target) / v


# Speed falling with coverage: v (1 - b theta)
def slowed_time(b):
    return quad(lambda r: 1 / (v * (1 - b + b * np.exp(-np.pi * N * r**2))),
                0, r99)[0]


def slowed_time_ode(b):
    def rates(t, y):
        r, theta = y
        speed = v * (1 - b * theta)
        return [speed, 2 * np.pi * N * r * (1 - theta) * speed]

    def done(t, y):
        return y[1] - target
    done.terminal = True
    sol = solve_ivp(rates, (0, 1e5), [0, 0], events=done,
                    rtol=1e-9, atol=1e-11)
    return sol.t_events[0][0]


b_weak = 0.2
t_weak, t_strong = slowed_time(b_weak), slowed_time(1.0)
t_closed = (np.sqrt(np.pi) / 2 * erfi(np.sqrt(log_term))
            / (np.sqrt(np.pi * N) * v))
assert abs(slowed_time_ode(b_weak) / t_weak - 1) < 1e-5
assert abs(slowed_time_ode(1.0) / t_closed - 1) < 1e-5
assert abs(t_strong / t_closed - 1) < 1e-7

# Activated growth speed, furnace slightly too cold
T, dT, E_act = 1300.0, 10.0, 2.0
k_ev = k_joule / charge
speed_ratio = np.exp(-E_act / k_ev * (1 / (T - dT) - 1 / T))

sim_mean, sim_err = mean_and_error(simulated)
t_mean, t_err = mean_and_error(sheet_t99)
print(f"Nucleus density: {density_cm2:.0f} per cm^2 = {N:.1e} per um^2")
print(f"Radial speed: {v:.1f} um/s")
print(f"Mean area per island: {1/N:.0f} um^2; its square root: {pitch:.0f} um")
print(f"ln(100): {log_term:.4f}")
print(f"Disc radius at 99 percent coverage: {r99:.2f} um")
print(f"Time for 99 percent coverage: {t99:.2f} s = {t99/60:.2f} min")
print(f"Same, exactly {n_nuclei} nuclei on 1 cm^2: {t_fixed_count:.2f} s")
print(f"Coverage at 120 s: {100*coverage(120.0):.2f} percent")
print(f"Time for 50 percent: {time_for(0.5):.1f} s")
print(f"Time for 90 percent: {time_for(0.9):.1f} s")
print(f"Time for 99.9 percent: {time_for(0.999):.1f} s")
print(f"Simulation: {n_sheets} periodic sheets of 1 cm^2")
for t, m, s in zip(times, sim_mean, sim_err):
    print(f"  {t:.0f} s: formula {100*coverage(t):.2f}, simulated "
          f"{100*m:.2f} +- {100*s:.2f} percent")
print(f"Simulated time for 99 percent: {t_mean:.2f} +- {t_err:.2f} s")
print(f"Sheet-to-sheet scatter (with probe noise): "
      f"{np.std(sheet_t99, ddof=1):.2f} s")
for t, a, u in zip(check_times, stopped, union):
    print(f"One sheet at {t:.1f} s: stopped islands {100*a:.2f}, "
          f"union of discs {100*u:.2f} percent")
print(f"Shortcut, no overlap: {t_no_overlap:.1f} s")
print(f"Coverage really reached then: {100*coverage(t_no_overlap):.1f} percent")
print(f"Square array of nuclei, 99 percent: {t_square:.1f} s")
print(f"Start times spread over {tau:.0f} s: {t_delay:.1f} s")
print(f"Aligned hexagons, edges at v: {t_hex_edge:.1f} s")
print(f"Aligned hexagons, corners at v: {t_hex_corner:.1f} s")
print(f"Open edge, extra bare area at t99: {100*edge_extra(t99):.3f} percent")
print(f"Open 1 cm^2 foil, 99 percent: {t_edge:.1f} s")
print(f"Speed v(1-b theta), b = {b_weak:.1f}: {t_weak:.1f} s")
print(f"Speed v(1-b theta), b = 1: {t_strong:.0f} s = {t_strong/60:.1f} min")
print(f"Ratio to constant speed, b = 1: {t_strong/t99:.1f}")
print(f"Assumed temperature {T:.0f} K, activation energy {E_act:.1f} eV")
print(f"Speed ratio when {dT:.0f} K colder: {speed_ratio:.3f}")
print(f"Time for 99 percent when {dT:.0f} K colder: {t99/speed_ratio:.1f} s")
print("success")
```

Output:

```
Nucleus density: 10000 per cm^2 = 1.0e-04 per um^2
Radial speed: 1.0 um/s
Mean area per island: 10000 um^2; its square root: 100 um
ln(100): 4.6052
Disc radius at 99 percent coverage: 121.07 um
Time for 99 percent coverage: 121.07 s = 2.02 min
Same, exactly 10000 nuclei on 1 cm^2: 121.06 s
Coverage at 120 s: 98.92 percent
Time for 50 percent: 47.0 s
Time for 90 percent: 85.6 s
Time for 99.9 percent: 148.3 s
Simulation: 30 periodic sheets of 1 cm^2
  30 s: formula 24.63, simulated 24.70 +- 0.04 percent
  60 s: formula 67.73, simulated 67.77 +- 0.05 percent
  90 s: formula 92.15, simulated 92.14 +- 0.05 percent
  120 s: formula 98.92, simulated 98.90 +- 0.02 percent
Simulated time for 99 percent: 121.26 +- 0.22 s
Sheet-to-sheet scatter (with probe noise): 1.18 s
One sheet at 60.0 s: stopped islands 67.78, union of discs 67.74 percent
One sheet at 121.1 s: stopped islands 99.00, union of discs 99.00 percent
Shortcut, no overlap: 56.1 s
Coverage really reached then: 62.8 percent
Square array of nuclei, 99 percent: 65.8 s
Start times spread over 20 s: 130.9 s
Aligned hexagons, edges at v: 115.3 s
Aligned hexagons, corners at v: 133.1 s
Open edge, extra bare area at t99: 0.116 percent
Open 1 cm^2 foil, 99 percent: 122.6 s
Speed v(1-b theta), b = 0.2: 138.1 s
Speed v(1-b theta), b = 1: 1544 s = 25.7 min
Ratio to constant speed, b = 1: 12.8
Assumed temperature 1300 K, activation energy 2.0 eV
Speed ratio when 10 K colder: 0.871
Time for 99 percent when 10 K colder: 139.0 s
success
```
